# The Normalized Charge–Voltage Relation of a Long MOS Transistor

## Theorem

Consider a long n-channel MOS transistor on a uniformly doped p-type substrate. Let $x$ run from source to drain and let all voltages refer to the substrate. Write $U_T=kT/e$ for the thermal voltage, $C_{ox}$ for the oxide capacitance per area, $\psi_s$ for the surface potential, and $Q>0$ for the magnitude of the inversion charge per area. The channel voltage $V$ is the electron quasi-Fermi voltage, equal to $V_S$ at the source and $V_D$ at the drain. Assume the following.

1. **Linearized charge.** $Q=nC_{ox}(\psi_P-\psi_s)$, where $n$ and $\psi_P$ depend on the gate voltage but not on $x$.
2. **Sheet drift-diffusion.** Mobility $\mu$ is constant, the Einstein relation holds, and the electrons move as a sheet at potential $\psi_s$.
3. **Weak-inversion matching.** As $Q\to0$, the charge approaches the value given by Boltzmann statistics and charge-sheet electrostatics, with $n$ and $\psi_P$ as in Lemma 1.

Then the normalized charge $q=Q/(2nC_{ox}U_T)$ obeys

$$\boxed{\,2q+\ln q=v_p-v\,},\qquad v=\frac{V}{U_T},\quad v_p=\frac{V_P}{U_T},$$

with the pinch-off voltage

$$V_P=\psi_P-2\phi_F-U_T\ln\frac{2n}{n-1},\qquad \phi_F=U_T\ln\frac{N_A}{n_i}.$$

Here $N_A$ is the acceptor density and $n_i$ the intrinsic density. Assumptions 1 and 2 fix the left side and the dependence on $v$. They leave an additive constant free, which assumption 3 supplies.

## Lemma 1: electrostatics and the slope factor

Let $z$ be depth and $\psi(z)$ the potential relative to the neutral bulk. In the gradual-channel approximation the field along $x$ is ignored in the Poisson equation, and $V$ does not vary with depth. Boltzmann statistics give the hole density $N_Ae^{-\psi/U_T}$ and the electron density

$$N=\frac{n_i^2}{N_A}e^{(\psi-V)/U_T}=N_Ae^{(\psi-2\phi_F-V)/U_T},$$

because $n_i=N_Ae^{-\phi_F/U_T}$. With silicon permittivity $\varepsilon$,

$$\frac{d^2\psi}{dz^2}=\frac{eN_A}{\varepsilon}\left[1-e^{-\psi/U_T}+e^{(\psi-2\phi_F-V)/U_T}\right].$$

Multiply by $2\,d\psi/dz$ and integrate from the bulk, where $\psi$ and the field vanish. The minute electron density of the bulk is dropped:

$$\left(\frac{d\psi}{dz}\right)^2=\frac{2eN_A}{\varepsilon}\left[\psi-U_T+U_Te^{-\psi/U_T}+U_Te^{(\psi-2\phi_F-V)/U_T}\right].$$

At a depleted surface $e^{-\psi_s/U_T}$ is negligible. The term $-U_T$ remains; it comes from the holes at the edge of the depletion layer.

By Gauss's law, $\varepsilon$ times the surface field equals $C_{ox}(V_G-V_{FB}-\psi_s)$, where $V_{FB}$ is the flat-band voltage. With $\gamma=\sqrt{2e\varepsilon N_A}/C_{ox}$,

$$(V_G-V_{FB}-\psi_s)^2=\gamma^2\left[\psi_s-U_T+U_Te^{(\psi_s-2\phi_F-V)/U_T}\right].\tag{1}$$

The charge-sheet approximation takes the depletion charge to be $Q_b=\gamma C_{ox}\sqrt{\psi_s-U_T}$, as if no electrons were present. The rest is inversion charge:

$$\frac{Q}{C_{ox}}=V_G-V_{FB}-\psi_s-\gamma\sqrt{\psi_s-U_T}.\tag{2}$$

Define $\psi_P$ as the surface potential at which this vanishes. Setting $r=\sqrt{\psi_P-U_T}$ gives $r^2+\gamma r=V_G-V_{FB}-U_T$, whose positive root is

$$r=\sqrt{V_G-V_{FB}-U_T+\frac{\gamma^2}{4}}-\frac{\gamma}{2},\qquad \psi_P=r^2+U_T.$$

The derivative of (2) at $\psi_P$ is $-1-\gamma/(2r)$. The tangent there is therefore assumption 1, with

$$n=1+\frac{\gamma}{2\sqrt{\psi_P-U_T}}.\tag{3}$$

The excess of $n$ over one is the ratio of depletion capacitance to oxide capacitance at pinch-off.

## Lemma 2: transport

Electrons drift toward higher potential and diffuse toward lower density. With the current $I$ positive from drain to source and diffusion coefficient $\mu U_T$, a channel of width $W$ carries

$$I=\mu W\left(Q\frac{d\psi_s}{dx}-U_T\frac{dQ}{dx}\right).\tag{4}$$

The quasi-Fermi voltage is the single potential whose gradient drives both parts, so $I=\mu WQ\,dV/dx$. Equating the two forms and dividing by $\mu WQ$ gives

$$dV=d\psi_s-U_T\frac{dQ}{Q}.\tag{5}$$

Equation (5) contains an assumption about the thickness of the electron layer. If $N_s$ is the electron density at the surface, define the thickness $t$ by $Q=eN_st$. Boltzmann statistics give $V=\psi_s-2\phi_F-U_T\ln(N_s/N_A)$, hence

$$dV=d\psi_s-U_T\,d\ln Q+U_T\,d\ln t.$$

Sheet diffusion thus amounts to holding $t$ constant along the channel. The error this causes is derived below.

## Proof of the theorem

At fixed gate voltage the linearized charge gives $d\psi_s=-dQ/(nC_{ox})$. Since $Q=2nC_{ox}U_Tq$,

$$\frac{d\psi_s}{U_T}=-2\,dq,\qquad \frac{dQ}{Q}=\frac{dq}{q}.$$

Dividing (5) by $U_T$ and inserting these,

$$dv=-\left(2+\frac1q\right)dq.$$

The term 2 comes from drift and the term $1/q$ from diffusion. Integration gives

$$2q+\ln q+v=K,\tag{6}$$

where $K$ is constant along the channel.

To find $K$, return to (1). Its left side is $(Q+Q_b)^2/C_{ox}^2$, and the first two terms on the right are $Q_b^2/C_{ox}^2$. Subtracting them leaves

$$Q(Q+2Q_b)=\gamma^2C_{ox}^2U_Te^{(\psi_s-2\phi_F-V)/U_T}.\tag{7}$$

In weak inversion $Q\ll 2Q_b$ and $\psi_s\to\psi_P$. Dividing by $2Q_b$ and using (3),

$$Q\to\frac{\gamma C_{ox}U_T}{2\sqrt{\psi_P-U_T}}\,e^{(\psi_P-2\phi_F-V)/U_T}=(n-1)C_{ox}U_Te^{(\psi_P-2\phi_F-V)/U_T}.$$

Dividing by $2nC_{ox}U_T$ and taking the logarithm,

$$\ln q+v\to\frac{\psi_P-2\phi_F}{U_T}-\ln\frac{2n}{n-1}.$$

Since $2q\to0$ in this limit, the right side is $K$, and it equals $V_P/U_T$ as stated. $\square$

This constant is the charge-sheet one. Integrating the electron density over depth in the full Poisson solution gives a $K$ larger by about $U_T/[2(\psi_P-U_T)]$. In the example below this is $0.008$, so the relation is 0.8% low in weak inversion.

**Remark on the factor 2.** It follows from the charge unit $2nC_{ox}U_T$. With the unit $nC_{ox}U_T$ the left side would be $q'+\ln q'$, with the constant changed by $\ln2$. By (4), the ratio of drift to diffusion current is $Q/(nC_{ox}U_T)=2q$. The two are equal at $q=1/2$, where $v_p-v=1-\ln2\approx0.31$.

## Corollary 1: explicit charge and its limits

The derivative of $2q+\ln q$ is $2+1/q>0$, and the function runs from $-\infty$ to $+\infty$. Each $a=v_p-v$ therefore has one positive solution. Put $w=2q$. Then $w+\ln w=a+\ln2$, so $we^w=2e^a$ and

$$q=\tfrac12W_0(2e^{v_p-v}),$$

where $W_0$ is the principal branch of the Lambert function.

- *Weak inversion*, $a\ll-1$: the relation reads $q=e^ae^{-2q}$, so $q\approx e^a$. The charge falls by a factor $e$ for each $U_T$ of channel voltage.
- *Strong inversion*, $a\gg1$: the leading term is $q\approx a/2$. Inserting it in the logarithm gives $q\approx a/2-\tfrac12\ln(a/2)$. At leading order $Q\approx nC_{ox}(V_P-V)$, the charge of a capacitor.

Pinch-off is thus a gradual passage. At $V=V_P$ the charge is small but finite.

## Corollary 2: drain current and source transconductance

Multiply the differential relation by $Q$:

$$Q\,dV=2nC_{ox}U_T^2\,q\,dv=-2nC_{ox}U_T^2(2q+1)\,dq.$$

The current is the same at every $x$. Integrating $I\,dx=\mu WQ\,dV$ over the channel length $L$ gives

$$I=I_{spec}\left[(q_s^2+q_s)-(q_d^2+q_d)\right],\qquad I_{spec}=2n\mu C_{ox}U_T^2\frac WL,$$

where $q_s$ and $q_d$ are the values of $q$ at source and drain. The quadratic terms are the drift current and the linear terms the diffusion current.

Let $g_s=-\partial I/\partial V_S$ at fixed gate and drain voltages. Because $dq_s/dv_s=-q_s/(2q_s+1)$,

$$g_s=\frac{I_{spec}}{U_T}(2q_s+1)\frac{q_s}{2q_s+1}=\frac{I_{spec}}{U_T}q_s.$$

In saturation $q_d$ is negligible, so $g_sU_T/I=1/(1+q_s)$. This ratio tends to one in weak inversion and falls as $1/q_s$ in strong inversion.

## Proposition: the error of the relation

Let $Q_{bP}$ be $Q_b$ evaluated at $\psi_P$. For the charge-sheet solution of (2) and (7), without linearization and with variable $t$,

$$2q+\ln q+v-v_p=\left[2q-\frac{\psi_P-\psi_s}{U_T}\right]-\ln\frac{Q+2Q_b}{2Q_{bP}}.\tag{8}$$

*Proof.* Equation (3) gives $\gamma^2C_{ox}=2(n-1)Q_{bP}$. Use this in the logarithm of (7), together with $Q=2nC_{ox}U_Tq$:

$$\ln q+v=\frac{\psi_s-2\phi_F}{U_T}-\ln\frac{2n}{n-1}-\ln\frac{Q+2Q_b}{2Q_{bP}}.$$

Subtract $v_p$ and add $2q$. $\square$

The bracket in (8) is the tangent error. The curve (2) is convex in $\psi_s$, so it lies on or above its tangent and the bracket is not negative. The logarithm measures the thinning of the electron layer. Indeed $\gamma^2C_{ox}^2=2e\varepsilon N_A$ turns (7) into $Q(Q+2Q_b)=2e\varepsilon U_TN_s$, so that

$$t=\frac{Q}{eN_s}=\frac{2\varepsilon U_T}{Q+2Q_b}.$$

The logarithm is therefore $\ln(t_P/t)$, where $t_P$ is the thickness in the weak-inversion limit. Near pinch-off the linearized charge gives $dQ_b=-\frac{n-1}{n}\,dQ$, so $Q+2Q_b$ changes by $(2-n)/n$ times $Q$. For $n<2$, as in the example below, a larger charge therefore raises the mean field in the layer and presses the electrons closer to the oxide. When the logarithm is positive, the two errors oppose each other.

## A silicon example

The parameters are rough values for the 180 nm generation, but with a longer channel: oxide 4.0 nm, $N_A=4\times10^{17}$ cm⁻³, $L=1$ µm, $W=10$ µm, $\mu=300$ cm²/Vs and $T=300$ K. An n⁺ polysilicon gate with its Fermi level taken at the conduction-band edge, 0.56 eV above the intrinsic level, gives $V_{FB}=-1.0125$ V. Degenerate gate doping can shift this by tens of millivolts. The biases are $V_G=V_D=1.2$ V and $V_S=0$.

**Pinch-off voltage.** With $U_T=0.02585$ V and $\gamma=0.4221$ V$^{1/2}$,

$$r=\sqrt{2.2125-0.02585+0.04454}-0.21105=1.2827\ \mathrm{V}^{1/2}.$$

Hence $\psi_P=1.2827^2+0.0259=1.671$ V and $n=1+0.4221/2.5653=1.1645$. With $\phi_F=0.4525$ V,

$$V_P=1.6711-0.9050-0.02585\times2.650=0.698\ \mathrm V,\qquad v_p=26.98.$$

**Source charge.** The solution is $q_s=12.24$, since $24.48+2.50=26.98$. The charge unit is 0.0520 µC/cm², so $Q_s=0.636$ µC/cm². The leading strong-inversion estimate, $26.98/2=13.49$, is 10% above $q_s$. Including the logarithm gives $13.49-1.30=12.19$, within 0.5%.

**Current.** At the drain $v_p-v\approx-19$, so $q_d$ is negligible. With $I_{spec}=4.031$ µA,

$$I=4.031\,(12.24^2+12.24)\ \text{µA}=0.653\ \mathrm{mA}.$$

The diffusion share is $1/(1+q_s)$, about 8%. The source transconductance is $4.031\ \text{µA}\times12.24/0.02585\ \mathrm V=1.9$ mS.

**Transport test.** Equation (4) with linearized charge was integrated numerically along the channel for a drain voltage of 0.75 V, using the current from Corollary 2. The sum $2q+\ln q+v$ stayed equal to $v_p$ within $2\times10^{-10}$, and the integration reached the drain voltage within $3\times10^{-11}$ V.

**Poisson test.** The one-dimensional Poisson equation was solved with the electron charge integrated over depth, which uses neither the tangent nor a constant $t$.

| $V$ (V) | $v_p-v$ | $q$, relation | $q$, Poisson |
|---|---|---|---|
| 0.0 | 26.98 | 12.24 | 12.37 |
| 0.3 | 15.38 | 6.735 | 6.735 |
| 0.6 | 3.77 | 1.640 | 1.631 |
| 0.9 | −7.83 | $3.97\times10^{-4}$ | $4.00\times10^{-4}$ |

For gate voltages of 0.3, 0.6, 1.2 and 1.8 V and channel voltages from 0 to 1 V in steps of 0.1 V, the largest charge error was 1.7% of the Poisson value. At zero gate voltage it reaches 2.1%. Integrating the Poisson charge over channel voltage gives a drain current of 0.655 mA, against 0.653 mA from the relation.

**Reading the errors.** At the source, the tangent error in (8) is $0.403$ and the thinning logarithm $0.385$. They nearly cancel, leaving $0.018$. This depends on the bias: for small $Q$ the tangent error is of second order in $Q$, while the thinning is of first order. The Poisson solution shows the thinning directly: $t$ falls from 0.578 nm in weak inversion to 0.394 nm at the source, and the logarithm of the ratio is 0.383.

The Poisson charge at the source deviates from the relation by more, $0.26$ in $2q+\ln q$, or 1% in charge. The charge sheet counts the acceptor charge as if no electrons were present. Electrons raise the field, so a given potential drop spans less depth and fewer acceptors. Gauss's law fixes the total charge at given $\psi_s$, so the electron share is larger than the charge sheet gives.

## Remarks on real devices

The oxide thickness and doping are plausible for the 180 nm generation; the 1 µm channel is long for it. The model omits several effects, estimated here for the same biases.

Velocity saturation breaks the assumption of constant mobility, and its effect grows as the channel gets shorter. The factor $1/(1+V_P/E_cL)$, with $E_c=2v_{sat}/\mu$ and a rough $v_{sat}=10^7$ cm/s, lowers the current by about 10% at $L=1$ µm. At $L=0.18$ µm, with all other parameters held fixed, the loss is about 37%. These figures depend on the velocity-field law. With velocity $\mu E/[1+(\mu E/v_{sat})^\beta]^{1/\beta}$ and $E=dV/dx$, the losses at 1 µm and 0.18 µm are about 17% and 50% for $\beta=1$, and about 4% and 33% for $\beta=2$. The influence of source and drain on the channel potential decays over roughly 22 to 27 nm, depending on the depletion depth. The factor $\exp(-L/2\lambda)$, with $\lambda$ this decay length, is negligible at 1 µm but about 0.02 to 0.04 at 0.18 µm.

Quantum confinement moves the electrons at the source about 0.9 nm deeper in a triangular-well estimate, and about 1.2 nm deeper in a self-consistent effective-mass calculation. In strong inversion this acts roughly like 0.3 to 0.4 nm of extra oxide, or 8 to 10% of its thickness. Confinement also raises the lowest electron energy, which lowers $V_P$. An effective-mass estimate with an impenetrable oxide puts this shift at about 70 mV in weak inversion, where it cuts the charge at given $V$ by a factor of about 14. The source charge falls by about 16%. These changes far exceed the 1.7% error found within classical electrostatics, so the example values of $V_P$ and charge are classical ones. The classical surface density, $1.0\times10^{20}$ cm⁻³, is above the conduction-band effective density of $2.8\times10^{19}$ cm⁻³, so Boltzmann statistics are strained at the source. The first-order degeneracy shift is about $1.3\,U_T$. It indicates size only, since confinement also changes the density.

For a gate doped at $10^{20}$ cm⁻³ the abrupt-depletion formula gives a drop of 30 mV, but it understates a drop this close to $U_T$. Keeping the electron tail, as Lemma 1 does for the holes, gives about 53 mV with Boltzmann statistics and about 66 mV with Fermi-Dirac statistics. If mobility varied as the inverse cube root of the mean layer field, it would differ by about 14% between source and pinch-off. The oxide field, 2.9 MV/cm, is well below a rough breakdown value of 10 MV/cm, and the estimated gate tunnelling current, of order $10^{-17}$ A, is negligible beside the drain current. At 350 K, with the band gap held fixed, $V_P$ rises to 0.715 V, but $q_s$ falls to 10.7 because the thermal unit is larger.

The relation therefore serves as an approximate classical description of long, uniformly doped channels in depletion or inversion. Its accuracy depends on the device and bias. With 20 nm of oxide, $N_A=10^{17}$ cm⁻³ and $V_G=5$ V, the source charge comes out about 7% too low. In the example device it is 11 to 12% too low when the gate voltage is reduced until $\psi_P$ is only $6\,U_T$. The relation does not cover accumulation, where the dropped hole term matters. With strongly nonuniform doping, (2) and (3) must be derived anew. Most of the example values are in the numerical output below.

## Computed results

```
oxide 4.0 nm, doping 4.0e+17 cm^-3, T 300 K
W 10 um, L 1 um, mobility 300 cm2/Vs
intrinsic density 1.0e+10 cm^-3, gap 1.12 eV
gate 1.20 V, drain 1.20 V, source 0 V
thermal voltage UT 25.852 mV
oxide capacitance 0.8633 uF/cm2
body factor gamma 0.4221 V^0.5
Fermi potential 0.4525 V, flat band -1.0125 V
pinch-off surface potential 1.6711 V
slope factor n 1.1645; finite difference 1.1645
constant ln(2n/(n-1)) 2.6501
pinch-off voltage V_P 0.6976 V, v_p 26.982
v_p from Poisson in weak inversion 26.990
charge unit 2 n Cox UT 0.05198 uC/cm2
V 0.0 V: v_p-v 26.982, q model 1.2239e+01, Poisson 1.2365e+01
V 0.3 V: v_p-v 15.378, q model 6.7353e+00, Poisson 6.7354e+00
V 0.6 V: v_p-v 3.773, q model 1.6395e+00, Poisson 1.6311e+00
V 0.7 V: v_p-v -0.095, q model 4.0481e-01, Poisson 4.0458e-01
V 0.9 V: v_p-v -7.831, q model 3.9688e-04, Poisson 4.0007e-04
source charge, model 0.6362 uC/cm2
source charge, Poisson 0.6427 uC/cm2
largest charge error, 4 gate x 11 channel voltages 1.70 %
transport test to 0.75 V: invariant error 1.7e-10
transport test: drain voltage error 2.5e-11 V
specific current 4.0313 uA
drain current, model 0.6532 mA
drain current, Poisson charge 0.6550 mA
source: tangent error 0.4029, thinning log 0.3848 (units UT)
source: net charge-sheet deviation 0.0181 UT
source: Poisson deviation 0.2615 UT
layer thickness: weak 0.578 nm, source 0.394 nm
thinning log from Poisson 0.3833
velocity saturation current loss: L 1 um 9.5 %
velocity saturation current loss: L 0.18 um 36.8 %
2D decay length 26.4 nm
exp(-L/2 decay): 1 um 6.1e-09, 0.18 um 3.3e-02
mean layer field: source 0.666, pinch-off 0.451 MV/cm
mobility spread for field^(-1/3) law 13.9 %
quantum level 0.133 eV, extra depth 0.94 nm
equivalent extra oxide 0.31 nm = 7.9 % of oxide
surface density 1.02e+20 cm^-3, band density 2.8e+19 cm^-3
degeneracy shift, first order 1.29 UT
gate depletion drop at 1e+20 cm^-3 30.4 mV
oxide field 2.91 MV/cm, gate tunnelling estimate 3.6e-17 A
drain-end field estimate 0.190 MV/cm
at 350 K: V_P 0.7154 V, source q 10.675
```
